# Lower bounds to the static polarizability from the Hylleraas functional: a numerical check

```python
"""Hylleraas lower bound to the static polarizability alpha.

Claim: for the exact ground state psi0 (energy E0) of H0 and any trial chi
in the same symmetry sector,  alpha >= -2 J[chi],
  J[chi] = <chi|H0-E0|chi> + 2 Re <chi|W - <W>|psi0>,
where field F adds F*W to H0, W = e * (sum of electron z coordinates), and
E(F) = E0 + F<W> - alpha F^2/2 + ...
Numerical work uses hbar = m = e = 1: length a = hbar^2/(m e^2), energy
e^2/a, polarizability a^3.
System 1: one electron and a fixed point charge +e.
System 2: two interacting same-spin electrons in a one-dimensional well.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from scipy.special import eval_genlaguerre

bohr_angstrom = const.physical_constants["Bohr radius"][0] * 1e10
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
field_unit = const.physical_constants["atomic unit of electric field"][0]

# ---- System 1: reference alpha from diagonalization in a finite field ----
nodes, weights = np.polynomial.laguerre.laggauss(30)
radius = nodes / 2          # the weight exp(-2r) is held by the quadrature
dr = weights / 2
states = []
for l in range(4):
    for n in range(8):
        poly = eval_genlaguerre(n, 2 * l + 2, 2 * radius)
        slope = (-2 * eval_genlaguerre(n - 1, 2 * l + 3, 2 * radius)
                 if n > 0 else np.zeros_like(radius))
        value = radius**l * poly
        deriv = l * radius**(l - 1.0) * poly - value + radius**l * slope
        norm = np.sqrt(np.sum(dr * radius**2 * value**2))
        states.append((l, value / norm, deriv / norm))
size = len(states)
h_atom = np.zeros((size, size))
z_atom = np.zeros((size, size))
for i, (l1, v1, d1) in enumerate(states):
    for j, (l2, v2, d2) in enumerate(states):
        if l1 == l2:
            h_atom[i, j] = np.sum(dr * (0.5 * radius**2 * d1 * d2
                                        + 0.5 * l1 * (l1 + 1) * v1 * v2
                                        - radius * v1 * v2))
        elif abs(l1 - l2) == 1:
            low = min(l1, l2)
            angular = (low + 1) / np.sqrt((2 * low + 1) * (2 * low + 3))
            z_atom[i, j] = angular * np.sum(dr * radius**3 * v1 * v2)


def atom_level(field):
    return np.linalg.eigvalsh(h_atom + field * z_atom)[0]


step = 0.002
level0 = atom_level(0.0)
shift1 = atom_level(step) - level0
shift2 = atom_level(2 * step) - level0
alpha_ref = -2 * (16 * shift1 - shift2) / (12 * step**2)
fourth_coefficient = (shift2 - 4 * shift1) / (12 * step**4)
assert abs(level0 + 0.5) < 1e-10

# ---- The exact first-order function, checked with all constants kept ----
x, y, z = sp.symbols("x y z", real=True)
hbar, mass, charge = sp.symbols("hbar m e", positive=True)
a = hbar**2 / (mass * charge**2)
r = sp.sqrt(x**2 + y**2 + z**2)
ground = sp.exp(-r / a) / sp.sqrt(sp.pi * a**3)
first = -(a / charge) * z * (1 + r / (2 * a)) * ground


def shifted_hamiltonian(f):
    laplacian = sum(sp.diff(f, q, 2) for q in (x, y, z))
    return (-hbar**2 / (2 * mass) * laplacian - charge**2 / r * f
            + charge**2 / (2 * a) * f)


residual_ground = shifted_hamiltonian(ground)
residual_first = shifted_hamiltonian(first) + charge * z * ground
for point in ((0.3, 0.5, 0.7), (-1.1, 0.4, 0.9), (0.2, -0.8, -1.3)):
    numbers = dict(zip((x, y, z), point))
    numbers.update({hbar: 1.2, mass: 0.9, charge: 1.1})
    assert abs(float(residual_ground.subs(numbers).evalf())) < 1e-11
    assert abs(float(residual_first.subs(numbers).evalf())) < 1e-11


# ---- Functional by quadrature for trials chi = z * g(r) ----
def integral(f):
    return quad(f, 0, 70, epsabs=1e-12, epsrel=1e-11, limit=300)[0]


def excess(g, dg, energy=-0.5):
    """<chi|H0 - energy|chi> from gradients and the potential."""
    def density(s):
        grad2 = g(s)**2 + 2 * s * g(s) * dg(s) / 3 + s**2 * dg(s)**2 / 3
        # s^2 * (-1/s - energy) * s^2/3, written without a division
        potential = (-s**3 - energy * s**4) * g(s)**2 / 3
        return 4 * np.pi * (0.5 * s**2 * grad2 + potential)
    return integral(density)


def coupling(g, phi):
    """<chi|z|phi> for a spherical function phi."""
    return integral(lambda s: 4 * np.pi * s**4 * g(s) * phi(s) / 3)


def psi0(s):
    return np.exp(-s) / np.sqrt(np.pi)


def minus_two_j(g, dg):
    return -2 * (excess(g, dg) + 2 * coupling(g, psi0))


scale_rows = []
for c in (1.0, 2.0, 5.0):
    bound = minus_two_j(lambda s: -c * psi0(s), lambda s: c * psi0(s))
    assert abs(bound - (4 * c - c**2)) < 1e-8
    assert bound < alpha_ref
    scale_rows.append((c, bound))

alpha_first = minus_two_j(lambda s: -(1 + s / 2) * psi0(s),
                          lambda s: (0.5 + s / 2) * psi0(s))
alpha_dipole = -2 * coupling(lambda s: -(1 + s / 2) * psi0(s), psi0)
assert abs(alpha_first - alpha_ref) < 2e-5
assert abs(alpha_dipole - alpha_ref) < 2e-5
assert abs(alpha_first - 4.5) < 1e-8


def exponent_parts(beta):
    def g(s):
        return np.exp(-beta * s)

    def dg(s):
        return -beta * np.exp(-beta * s)
    return excess(g, dg), coupling(g, psi0)


def exponent_bound(beta):
    kinetic_part, overlap = exponent_parts(beta)
    return 2 * overlap**2 / kinetic_part


exponent_rows = []
for beta in (0.5, 0.8, 1.0, 1.5):
    bound = exponent_bound(beta)
    closed = 4096 * beta**5 / ((1 + beta)**10 * (beta**2 - beta + 1))
    assert abs(bound - closed) < 1e-8
    assert bound < alpha_ref
    exponent_rows.append((beta, bound))
search = minimize_scalar(lambda b: -exponent_bound(b), bounds=(0.5, 1.2),
                         method="bounded", options={"xatol": 1e-7})
beta_best, bound_best = search.x, -search.fun
assert bound_best < alpha_ref

# The deficit of the bound must equal 2<delta|H0-E0|delta>.
part, overlap = exponent_parts(beta_best)
best_scale = -overlap / part


def delta(s):
    return best_scale * np.exp(-beta_best * s) + (1 + s / 2) * psi0(s)


def ddelta(s):
    return (-beta_best * best_scale * np.exp(-beta_best * s)
            - (0.5 + s / 2) * psi0(s))


deficit = 2 * excess(delta, ddelta)
assert abs((alpha_ref - bound_best) - deficit) < 2e-5
norm_delta = integral(lambda s: 4 * np.pi * s**4 * delta(s)**2 / 3)
norm_first = integral(
    lambda s: 4 * np.pi * s**4 * ((1 + s / 2) * psi0(s))**2 / 3)
function_error = np.sqrt(norm_delta / norm_first)

# An approximate ground state can produce a false bound.
zeta = 0.8


def rough(s):
    return zeta**1.5 * np.exp(-zeta * s) / np.sqrt(np.pi)


rough_energy = integral(lambda s: 4 * np.pi * rough(s)**2
                        * (0.5 * zeta**2 * s**2 - s))
rough_excess = excess(rough, lambda s: -zeta * rough(s), rough_energy)
false_bound = 2 * coupling(rough, rough)**2 / rough_excess
assert abs(false_bound - 4 / zeta**3) < 1e-8
assert false_bound > alpha_ref

# Size of the effects beyond second order in a strong laboratory field.
field_mv_cm = 10.0
field = field_mv_cm * 1e8 / field_unit
shift_mev = -0.5 * alpha_ref * field**2 * hartree_ev * 1e3
fourth_share = abs(fourth_coefficient) * field**2 / (alpha_ref / 2)
root = np.sqrt(0.25 - 4 * field)
inner, outer = (0.5 - root) / (2 * field), (0.5 + root) / (2 * field)
wkb = quad(lambda s: 2 * np.sqrt(max(0.0, 2 * (0.5 - 1 / s - field * s))),
           inner, outer, limit=300)[0]
log_transmission = -wkb / np.log(10)
assert fourth_share < 1e-2 and log_transmission < -20

# ---- System 2: two same-spin electrons on a sinc grid ----
points, spacing = 36, 0.25
grid = (np.arange(points) - (points - 1) / 2) * spacing
diff = np.abs(np.subtract.outer(np.arange(points), np.arange(points)))
safe = np.where(diff == 0, 1, diff)
kinetic = (np.where(diff == 0, np.pi**2 / 3, 2.0 / safe**2)
           * np.where(diff % 2 == 0, 1.0, -1.0) / (2 * spacing**2))
one_body = kinetic + np.diag(0.25 * grid**4 + 0.2 * grid**3)
unit = np.eye(points)
repulsion = 1 / np.sqrt(np.subtract.outer(grid, grid)**2 + 1)
h_full = (np.kron(one_body, unit) + np.kron(unit, one_body)
          + np.diag(repulsion.ravel()))
p1, p2 = np.triu_indices(points, 1)
direct, swapped = p1 * points + p2, p2 * points + p1
h_pair = h_full[np.ix_(direct, direct)] - h_full[np.ix_(direct, swapped)]
q1, q2 = grid[p1], grid[p2]
total_x = q1 + q2


def pair_levels(f):
    return eigh(h_pair + f * np.diag(total_x), subset_by_index=[0, 1])


levels, vectors = pair_levels(0.0)
pair0, pair1 = vectors[:, 0], vectors[:, 1]
small = 0.002
curvature = (pair_levels(small)[0] + pair_levels(-small)[0]
             - 2 * levels) / small**2
alpha_pair, alpha_excited = -curvature
mean_x = pair0 @ (total_x * pair0)
source = (total_x - mean_x) * pair0
variance = source @ source


def pair_excess(v):
    return v @ (h_pair @ v) - levels[0] * (v @ v)


assert abs(pair_excess(source) - 1.0) < 1e-5     # N/2 with N = 2
variance_bound = 4 * variance**2 / 2
assert variance_bound < alpha_pair

# Random symmetric polynomials times the ground state as trials.
features = np.array([np.ones_like(q1), total_x, q1**2 + q2**2, q1 * q2,
                     q1**3 + q2**3, total_x * q1 * q2]) * pair0
rng = np.random.default_rng(7)
random_bounds = []
for _ in range(300):
    trial = rng.normal(size=len(features)) @ features
    random_bounds.append(2 * (trial @ source)**2 / pair_excess(trial))
assert max(random_bounds) < alpha_pair * (1 + 1e-5)
active = features[1:]
matrix = active @ (h_pair @ active.T) - levels[0] * active @ active.T
vector = active @ source
ritz_bound = 2 * vector @ np.linalg.solve(matrix, vector)
assert max(random_bounds) <= ritz_bound + 1e-8
assert ritz_bound < alpha_pair * (1 + 1e-5)

# Failure 1: a trial of the wrong permutation symmetry.
full_levels, full_vectors = eigh(h_full, subset_by_index=[0, 0])
symmetric = full_vectors[:, 0]
table = symmetric.reshape(points, points)
assert np.allclose(table, table.T, atol=1e-8)
pair_full = np.zeros(points**2)
pair_full[direct] = pair0 / np.sqrt(2)
pair_full[swapped] = -pair0 / np.sqrt(2)
x_full = np.add.outer(grid, grid).ravel()
wrong = 3 * symmetric
wrong_symmetry = -2 * (wrong @ (h_full @ wrong) - levels[0] * wrong @ wrong
                       + 2 * wrong @ ((x_full - mean_x) * pair_full))
assert wrong_symmetry > alpha_pair

# Failure 2: the same functional used for an excited state.
mean_excited = pair1 @ (total_x * pair1)
source_excited = (total_x - mean_excited) * pair1
lower = -3 * np.sign(pair0 @ source_excited) * pair0
wrong_state = -2 * (lower @ (h_pair @ lower) - levels[1] * lower @ lower
                    + 2 * lower @ source_excited)
assert wrong_state > alpha_excited

# Failure 3: mean of W not subtracted, trial not orthogonal to psi0.
orthogonal = -(variance / pair_excess(source)) * source
mixed = orthogonal - 5 * np.sign(mean_x) * pair0
wrong_mean = -2 * (pair_excess(mixed) + 2 * mixed @ (total_x * pair0))
right_mean = -2 * (pair_excess(mixed) + 2 * mixed @ source)
assert wrong_mean > alpha_pair
assert abs(right_mean - variance_bound) < 1e-4

# ---- Output ----
print("ONE ELECTRON AND A FIXED CHARGE +e")
print(f"length a = {bohr_angstrom:.5f} angstrom")
print(f"alpha, finite-field reference = {alpha_ref:.4f} a^3")
print(f"alpha, exact first-order function = {alpha_first:.4f} a^3")
print(f"same in angstrom^3 = {alpha_first * bohr_angstrom**3:.4f}")
for c, bound in scale_rows:
    print(f"trial -c(a/e) z psi0, c = {c:.0f}: bound {bound:.4f} a^3")
for beta, bound in exponent_rows:
    print(f"trial z exp(-beta r/a), beta = {beta:.1f}: {bound:.4f} a^3")
print(f"best beta = {beta_best:.4f}")
print(f"best bound = {bound_best:.4f} a^3")
print(f"same in angstrom^3 = {bound_best * bohr_angstrom**3:.4f}")
print(f"deficit 2<delta|H0-E0|delta> = {deficit:.4f} a^3")
print(f"relative error of bound = {100 * deficit / alpha_first:.2f} %")
print(f"relative norm error of trial = {100 * function_error:.1f} %")
print(f"approximate ground state, zeta = {zeta:.1f}")
print(f"its mean energy = {rough_energy:.4f} e^2/a")
print(f"its false bound = {false_bound:.4f} a^3")
print(f"field = {field_mv_cm:.0f} MV/cm")
print(f"second-order level shift = {shift_mev:.4f} meV")
print(f"fourth-order / second-order shift = {fourth_share:.1e}")
print(f"log10 of WKB transmission = {log_transmission:.0f}")
print("TWO SAME-SPIN ELECTRONS IN A 1D WELL (u = x/a)")
print("well: (0.25 u^4 + 0.2 u^3) e^2/a")
print("repulsion: e^2/sqrt((x1-x2)^2 + a^2)")
print(f"ground energy = {levels[0]:.4f} e^2/a")
print(f"mean of x1+x2 = {mean_x:.4f} a")
print(f"variance of x1+x2 = {variance:.4f} a^2")
print(f"alpha, finite field = {alpha_pair:.4f} a^3")
print(f"variance bound = {variance_bound:.4f} a^3")
print(f"number of random trials = {len(random_bounds)}")
print(f"largest random-trial bound = {max(random_bounds):.4f} a^3")
print(f"best bound, five functions = {ritz_bound:.5f} a^3")
print(f"alpha again, more digits = {alpha_pair:.5f} a^3")
print(f"lowest symmetric energy = {full_levels[0]:.4f} e^2/a")
print(f"false bound, symmetric trial = {wrong_symmetry:.3f} a^3")
print(f"first excited state: alpha = {alpha_excited:.4f} a^3")
print(f"false bound, excited state = {wrong_state:.3f} a^3")
print(f"false bound, mean not subtracted = {wrong_mean:.3f} a^3")
print(f"same trial, mean subtracted = {right_mean:.4f} a^3")
print("OK")
```

Running it gives:

```
ONE ELECTRON AND A FIXED CHARGE +e
length a = 0.52918 angstrom
alpha, finite-field reference = 4.5000 a^3
alpha, exact first-order function = 4.5000 a^3
same in angstrom^3 = 0.6668
trial -c(a/e) z psi0, c = 1: bound 3.0000 a^3
trial -c(a/e) z psi0, c = 2: bound 4.0000 a^3
trial -c(a/e) z psi0, c = 5: bound -5.0000 a^3
trial z exp(-beta r/a), beta = 0.5: 2.9596 a^3
trial z exp(-beta r/a), beta = 0.8: 4.4751 a^3
trial z exp(-beta r/a), beta = 1.0: 4.0000 a^3
trial z exp(-beta r/a), beta = 1.5: 1.8637 a^3
best beta = 0.7970
best bound = 4.4753 a^3
same in angstrom^3 = 0.6632
deficit 2<delta|H0-E0|delta> = 0.0247 a^3
relative error of bound = 0.55 %
relative norm error of trial = 4.9 %
approximate ground state, zeta = 0.8
its mean energy = -0.4800 e^2/a
its false bound = 7.8125 a^3
field = 10 MV/cm
second-order level shift = -0.2315 meV
fourth-order / second-order shift = 9.4e-05
log10 of WKB transmission = -141
TWO SAME-SPIN ELECTRONS IN A 1D WELL (u = x/a)
well: (0.25 u^4 + 0.2 u^3) e^2/a
repulsion: e^2/sqrt((x1-x2)^2 + a^2)
ground energy = 2.4072 e^2/a
mean of x1+x2 = -0.4146 a
variance of x1+x2 = 0.6733 a^2
alpha, finite field = 0.9142 a^3
variance bound = 0.9067 a^3
number of random trials = 300
largest random-trial bound = 0.8349 a^3
best bound, five functions = 0.91404 a^3
alpha again, more digits = 0.91424 a^3
lowest symmetric energy = 1.5631 e^2/a
false bound, symmetric trial = 15.194 a^3
first excited state: alpha = 1.0539 a^3
false bound, excited state = 36.223 a^3
false bound, mean not subtracted = 9.199 a^3
same trial, mean subtracted = 0.9067 a^3
OK
```
